# Echo ratios and isotropic shifts in MQMAS of half-integer quadrupolar nuclei: test program

```python
"""MQMAS refocusing. Tests the second-order quadrupolar frequency of m <-> -m
transitions, -(A^2/w0)[C0 T/5 + 3 C2 S2/14 - C4 S4/8], its rotor average, the echo
ratios R = C4(m)/C4(1/2) and the sheared isotropic frequency, against symbolic
perturbation sums, exact diagonalization, Schroedinger propagation and a powder echo."""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc, m_p, m_e
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre as PL

C0 = lambda J, m: 2*m*(J - 3*m**2)
C2 = lambda J, m: 2*m*(8*J - 12*m**2 - 3)
C4 = lambda J, m: 2*m*(18*J - 34*m**2 - 5)

# ---- symbolic: perturbation sum from ladder matrix elements (A = w0 = 1)
J, m, T, S2, S4 = sp.symbols('J m T S2 S4')
up = lambda x: J - x*(x + 1)
dn = lambda x: J - x*(x - 1)
w_, u2_ = T/3 + S2, 2*T/15 + 4*S2/7 + S4
W1, W2 = w_ - u2_, T/2 - w_ + u2_/4
E2 = lambda x: (W1*((2*x+1)**2*up(x) - (2*x-1)**2*dn(x))
                + W2*(up(x)*up(x+1) - dn(x)*dn(x-1))/2)/4
assert sp.expand(E2(-m) - E2(m) + C0(J, m)*T/5 + 3*C2(J, m)*S2/14 - C4(J, m)*S4/8) == 0
a, b, c, d, e, x, y, z = sp.symbols('a b c d e x y z')
Vs = sp.Matrix([[a, c, d], [c, b, e], [d, e, -a-b]]); r = sp.Matrix([x, y, z])
r2 = x*x + y*y + z*z; Ts = (Vs*Vs).trace()
H2 = (r.T*Vs*Vs*r)[0] - Ts*r2/3
H4 = (r.T*Vs*r)[0]**2 - 2*Ts*r2**2/15 - 4*r2*H2/7
for H in (H2, H4):   # both parts must be harmonic polynomials
    assert sp.expand(sum(sp.diff(H, q, 2) for q in (x, y, z))) == 0
h = sp.Rational(1, 2)
coef = lambda s, mm: sp.expand(E2(-mm) - E2(mm)).coeff(s)
Rsym, r0sym = coef(S4, m)/coef(S4, h), coef(T, m)/coef(T, h)
assert sp.simplify(27*Rsym - 17*r0sym - 20*m) == 0
print("P2, P4 at magic angle =", sp.legendre(2, 1/sp.sqrt(3)), ",", sp.legendre(4, 1/sp.sqrt(3)))
for I, ms in ((3*h, (h, 3*h)), (5*h, (h, 3*h, 5*h))):
    for mm in ms:
        Jv = I*(I + 1)
        print(f"I={I} m={mm}: C0={C0(Jv,mm)} C2={C2(Jv,mm)} C4={C4(Jv,mm)} R={Rsym.subs({J:Jv,m:mm})}")
for I, Rref, kref in ((3*h, sp.Rational(-7, 9), sp.Rational(17, 8)),
                      (5*h, sp.Rational(19, 12), sp.Rational(-17, 31))):
    R, r0 = [q.subs({J: I*(I + 1), m: 3*h}) for q in (Rsym, r0sym)]
    s = -sp.sign(R); kd, kq = s*(3 - R)/(1 + abs(R)), s*(r0 - R)/(1 + abs(R))
    assert R == Rref and kd == kref and kq/kd == sp.Rational(-10, 17)
    print(f"I={I} 3Q: s={s}, r0={r0}, Omega/w0 = ({kd}) delta + ({kq}) delta_QIS")

# ---- numerical tools; energies in units of w0, V in units of Vzz, chi = Q Vzz/w0
def spin(I):
    mv = I - np.arange(int(round(2*I + 1)))
    Ip = np.diag(np.sqrt(I*(I + 1) - mv[1:]*(mv[1:] + 1)), 1)
    ops = np.array([(Ip + Ip.T)/2, (Ip - Ip.T)/2j, np.diag(mv)], complex)
    return mv, np.einsum('iab,jbc->ijac', ops, ops)
def frame(th, ph):
    ct, st, cp, s_ = np.cos(th), np.sin(th), np.cos(ph), np.sin(ph)
    return np.array([[ct*cp, ct*s_, -st], [-s_, cp, 0.0], [st*cp, st*s_, ct]])
Vpas = lambda eta: np.diag([-(1 - eta)/2, -(1 + eta)/2, 1.0])
def HQ(I, chi, eta, Rm):
    Vlab = Rm @ Vpas(eta) @ np.swapaxes(Rm, -1, -2)
    return chi/(2*I*(2*I - 1))*np.einsum('...ij,ijab->...ab', Vlab, spin(I)[1])
def exact(I, chi, eta, Rm, delta=0.0):   # last index j belongs to m = I - j
    mv = spin(I)[0]
    E = np.linalg.eigvalsh(HQ(I, chi, eta, Rm) - (1 + delta)*np.diag(mv))
    return E[..., ::-1] - E - 2*mv
def spun(Rc, beta, n=16):
    Rr = np.array([frame(beta, p) for p in 2*np.pi*np.arange(n)/n])
    return Rr[None] @ Rc[:, None]
def ranks(eta, n):
    v = np.diag(Vpas(eta)); t = (v**2).sum(); s2 = (n**2) @ v**2 - t/3
    return t, s2, ((n**2) @ v)**2 - 2*t/15 - 4*s2/7
def formula(I, mm, chi, eta, n, beta=0.0):
    t, s2, s4 = ranks(eta, n); Jv = I*(I + 1); cb = np.cos(beta)
    return -(chi/(2*I*(2*I - 1)))**2*(C0(Jv, mm)*t/5 + 3*C2(Jv, mm)*PL(2, cb)*s2/14
                                      - C4(Jv, mm)*PL(4, cb)*s4/8)
magic = np.arccos(1/np.sqrt(3)); rng = np.random.default_rng(1)
Rr_ = np.array([frame(np.arccos(rng.uniform(-1, 1)), rng.uniform(0, 6.28)) for _ in range(30)])
for I in (1.5, 2.5, 3.5, 4.5):
    mv = spin(I)[0]; Jv = I*(I + 1); jh = int(I - 0.5); res = []
    for chi in (0.04, 0.02):   # tolerance 2e-3: fourth order is about chi^2 relative
        F = np.array([formula(I, q, chi, 0.4, Rr_[:, 2]) for q in mv]).T
        res.append(np.abs(exact(I, chi, 0.4, Rr_) - F).sum())
    Fb = np.array([formula(I, q, chi, 0.4, Rr_[:, 2], 0.5) for q in mv]).T
    assert np.abs(exact(I, chi, 0.4, Rr_) - F).max() < 2e-3*np.abs(F).max()
    assert np.abs(exact(I, chi, 0.4, spun(Rr_, 0.5)).mean(1) - Fb).max() < 2e-3*np.abs(Fb).max()
    assert 15 < res[0]/res[1] < 17      # residual is chi^4: no third order
    wm = exact(I, 0.01, 0.4, spun(Rr_, magic)).mean(1); fits = []
    wiso = -0.3*(0.01/(2*I*(2*I - 1)))**2*(1 + 0.4**2/3)
    for j in range(jh):
        slope, icpt = np.polyfit(wm[:, jh]/wiso, wm[:, j]/wiso, 1)
        R = C4(Jv, mv[j])/C4(Jv, 0.5); fits.append(f"{int(2*mv[j])}Q {slope:.4f}")
        assert abs(slope/R - 1) < 1e-3
        assert abs(icpt/(-10/17*(2*mv[j] - R)*C0(Jv, 0.5)) - 1) < 1e-3
    print(f"I={I}: fitted R: {', '.join(fits)}; residual ratio on halving chi {res[0]/res[1]:.2f}")

# ---- adiabatic step: propagate I=3/2 over one rotor period, w0/wr = N (even)
I, chi, eta = 1.5, 0.05, 0.3; mv = spin(I)[0]; Rc = frame(0.9, 0.4)[None]
Hs = HQ(I, chi, eta, spun(Rc, magic, 5))[0]
Hk, kk = np.fft.fft(Hs, axis=0)/5, np.fft.fftfreq(5, 0.2)
dE = -(mv[:, None] - mv[None, :]); P = np.linalg.eigh(Hs[0] - np.diag(mv))[1]
wad = exact(I, chi, eta, spun(Rc, magic)).mean(1)[0, :2]; err = []
for N in (100, 200):
    def rhs(t, yv):
        Ht = np.tensordot(np.exp(1j*kk*t/N), Hk, 1)*np.exp(1j*dE*t)
        return (-1j*Ht @ yv.reshape(4, 4)).ravel()
    U = solve_ivp(rhs, (0, 2*np.pi*N), np.eye(4, dtype=complex).ravel(), method='DOP853',
                  rtol=1e-10, atol=1e-12, max_step=1.0).y[:, -1].reshape(4, 4)
    D = np.diag(P.conj().T @ U @ P)
    wp = -np.angle(D[::-1]/D)[:2]/(2*np.pi*N)
    err.append(np.abs(wp - wad).sum()/np.abs(wad).sum()); assert err[-1] < 8/N
assert 1.7 < err[0]/err[1] < 2.3
print(f"propagation vs adiabatic average, rel. error: N=100 {err[0]:.2e}, N=200 {err[1]:.2e}")

# ---- worked example
eV, Hz = pc['Hartree energy in eV'][0], pc['hartree-hertz relationship'][0]
a0, tau = pc['Bohr radius'][0]*1e10, pc['atomic unit of time'][0]
B = 14.1; Bau = B/pc['atomic unit of mag. flux density'][0]; t1 = 2e-3/tau
fmt = lambda v: f"{v:.6e} Eh = {v*eV:.6e} eV = {v*Hz:.6g} Hz"
print(f"B0 = {B} T = {Bau:.6e} au; muN = {m_e/(2*m_p):.6e} au; bohr = {a0:.6f} A")
print(f"t1 = 2 ms = {t1:.6e} au")
xg, wg = np.polynomial.legendre.leggauss(10); phs = 2*np.pi*(np.arange(12) + 0.3)/12
Rp = np.array([frame(np.arccos(q), p) for q in xg for p in phs]); wt = np.repeat(wg, 12)/24
for name, I, mu, QA, Vzz, eta, dl in (("87Rb", 1.5, 2.75, 1.3e-9, 0.065, 0.2, -30e-6),
                                      ("55Mn", 2.5, 3.47, 3.3e-9, 0.040, 0.5, 20e-6)):
    Jv = I*(I + 1); n2 = 2*I*(2*I - 1); j1, j3 = int(I - 0.5), int(I - 1.5)
    w0 = mu/I*m_e/(2*m_p)*Bau; chi = QA/a0**2*Vzz; PQ = chi*np.sqrt(1 + eta**2/3)
    assert abs(w0*pc['Hartree energy'][0]/(mu/I*pc['nuclear magneton'][0]*B) - 1) < 1e-7
    wiso = -0.3*PQ**2/(n2**2*w0); dq = C0(Jv, 0.5)*wiso/w0
    R = C4(Jv, 1.5)/C4(Jv, 0.5); s = -np.sign(R); k = abs(R); sc = s*(3 - R)/(1 + k)
    Om = sc*w0*(dl - 10/17*dq)
    print(f"--- {name}-like: I={I}, mu={mu} muN, eta={eta}, delta={dl*1e6:.1f} ppm")
    print(f"Q = {QA:.2e} A^2 = {QA/a0**2:.5e} bohr^2; Vzz = {Vzz} au = {Vzz*eV/a0**2:.4f} V/A^2")
    for lab, v in (("w0", w0), ("chi", chi), ("P_Q", PQ), ("chi^2/([2I(2I-1)]^2 w0)", chi**2/n2**2/w0),
                   ("w_iso", wiso), ("Omega sheared", Om)):
        print(f"{lab} = {fmt(v)}")
    print(f"chi/w0 = {chi/w0:.5e}; dQIS = {dq*1e6:.4f} ppm; d1 = {Om/sc/w0*1e6:.4f} ppm; d2 = {(dl+dq)*1e6:.4f} ppm")
    for lab, th in (("z", 0.0), ("x", np.pi/2)):   # rotor axis along a principal axis
        Rc = frame(th, 0.0)[None]; ex = w0*exact(I, chi/w0, eta, spun(Rc, magic), dl).mean(1)[0]
        s4 = ranks(eta, Rc[0, 2])[2]; w4 = -7/144*chi**2/n2**2/w0*s4
        f1, f3 = [2*q*w0*dl + C0(Jv, q)*wiso + C4(Jv, q)*w4 for q in (0.5, 1.5)]
        assert abs(f1 - ex[j1])*Hz < 1 and abs(f3 - ex[j3])*Hz < 1
        print(f"k||{lab}: S4/Vzz^2={s4:.5f}, w4={w4*Hz:.3f}, w1Q={f1*Hz:.1f}, w3Q={f3*Hz:.1f}, "
              f"exact sheared={s*(ex[j3]-R*ex[j1])/(1+k)*Hz:.1f} Hz")
    ex = w0*exact(I, chi/w0, eta, spun(Rp, magic), dl).mean(1); x1, x3 = ex[:, j1], ex[:, j3]
    sig = lambda q, sg: (wt*np.exp(-1j*t1*(sg*x3 + q*x1))).sum()
    grid = np.linspace(0, 4, 801); g0 = grid[np.argmax([abs(sig(q, s)) for q in grid])]
    kf = minimize_scalar(lambda q: -abs(sig(q, s)), bounds=(g0 - 0.01, g0 + 0.01),
                         method='bounded', options={'xatol': 1e-8}).x
    wrong = max(abs(sig(q, -s)) for q in grid)
    assert abs(kf/k - 1) < 1e-3 and abs(sig(kf, s)) > 0.9999 and wrong < 0.9
    assert abs(sig(k, s) - np.exp(-1j*Om*(1 + k)*t1)) < 1e-2
    print(f"echo t2/t1 = {kf:.5f} (|R| = {k:.5f}), t2 = {k*2:.4f} ms = {k*t1:.5e} au")
    print(f"|S| at echo = {abs(sig(kf, s)):.6f}; max |S| of other pathway on this coarse grid (not converged) = {wrong:.3f}")
    sh = s*(x3 - R*x1)/(1 + k); assert np.ptp(sh) < 1e-3*np.ptp(x1)
    print(f"spread over the sampled directions only (full powder is wider): 1Q {np.ptp(x1)*Hz:.1f} Hz, 3Q {np.ptp(x3)*Hz:.1f} Hz, sheared {np.ptp(sh)*Hz:.4f} Hz")
    d1, d2 = (wt @ sh)/sc/w0, (wt @ x1)/w0
    drec = (17*d1 + 10*d2)/27; Prec = w0*n2*np.sqrt(-17/27*(d2 - d1)/(0.3*(Jv - 0.75)))
    assert abs(drec - dl) < 1e-8 and abs(Prec/PQ - 1) < 1e-3
    print(f"recovered from exact powder: delta = {drec*1e6:.3f} ppm, P_Q = {Prec*Hz/1e6:.4f} MHz")
print("ALL CHECKS PASSED")
```

Output:

```
P2, P4 at magic angle = 0 , -7/18
I=3/2 m=1/2: C0=3 C2=24 C4=54 R=1
I=3/2 m=3/2: C0=-9 C2=0 C4=-42 R=-7/9
I=5/2 m=1/2: C0=8 C2=64 C4=144 R=1
I=5/2 m=3/2: C0=6 C2=120 C4=228 R=19/12
I=5/2 m=5/2: C0=-50 C2=-40 C4=-300 R=-25/12
I=3/2 3Q: s=1, r0=-3, Omega/w0 = (17/8) delta + (-5/4) delta_QIS
I=5/2 3Q: s=-1, r0=3/4, Omega/w0 = (-17/31) delta + (10/31) delta_QIS
I=1.5: fitted R: 3Q -0.7778; residual ratio on halving chi 16.00
I=2.5: fitted R: 5Q -2.0833, 3Q 1.5833; residual ratio on halving chi 16.00
I=3.5: fitted R: 7Q -3.5778, 5Q 1.2222, 3Q 2.2444; residual ratio on halving chi 16.00
I=4.5: fitted R: 9Q -5.1667, 7Q 0.3889, 5Q 2.6389, 3Q 2.5278; residual ratio on halving chi 16.00
propagation vs adiabatic average, rel. error: N=100 5.68e-03, N=200 2.78e-03
B0 = 14.1 T = 5.998679e-05 au; muN = 2.723085e-04 au; bohr = 0.529177 A
t1 = 2 ms = 8.268275e+13 au
--- 87Rb-like: I=1.5, mu=2.75 muN, eta=0.2, delta=-30.0 ppm
Q = 1.30e-09 A^2 = 4.64238e-09 bohr^2; Vzz = 0.065 au = 6.3163 V/A^2
w0 = 2.994734e-08 Eh = 8.149086e-07 eV = 1.97044e+08 Hz
chi = 3.017550e-10 Eh = 8.211171e-09 eV = 1.98545e+06 Hz
P_Q = 3.037600e-10 Eh = 8.265731e-09 eV = 1.99864e+06 Hz
chi^2/([2I(2I-1)]^2 w0) = 8.445943e-14 Eh = 2.298258e-12 eV = 555.716 Hz
w_iso = -2.567567e-14 Eh = -6.986705e-13 eV = -168.938 Hz
Omega sheared = -1.812859e-12 Eh = -4.933041e-11 eV = -11928 Hz
chi/w0 = 1.00762e-02; dQIS = -2.5721 ppm; d1 = -28.4870 ppm; d2 = -32.5721 ppm
k||z: S4/Vzz^2=0.51543, w4=-13.924, w1Q=-7170.0, w3Q=-15628.7, exact sheared=-11928.0 Hz
k||x: S4/Vzz^2=0.15543, w4=-4.199, w1Q=-6644.9, w3Q=-16037.2, exact sheared=-11928.0 Hz
echo t2/t1 = 0.77778 (|R| = 0.77778), t2 = 1.5556 ms = 6.43088e+13 au
|S| at echo = 1.000000; max |S| of other pathway on this coarse grid (not converged) = 0.395
spread over the sampled directions only (full powder is wider): 1Q 972.6 Hz, 3Q 756.5 Hz, sheared 0.0005 Hz
recovered from exact powder: delta = -30.000 ppm, P_Q = 1.9987 MHz
--- 55Mn-like: I=2.5, mu=3.47 muN, eta=0.5, delta=20.0 ppm
Q = 3.30e-09 A^2 = 1.17845e-08 bohr^2; Vzz = 0.04 au = 3.8869 V/A^2
w0 = 2.267286e-08 Eh = 6.169599e-07 eV = 1.4918e+08 Hz
chi = 4.713806e-10 Eh = 1.282692e-08 eV = 3.10154e+06 Hz
P_Q = 4.906284e-10 Eh = 1.335068e-08 eV = 3.22818e+06 Hz
chi^2/([2I(2I-1)]^2 w0) = 2.450062e-14 Eh = 6.666958e-13 eV = 161.206 Hz
w_iso = -7.962701e-15 Eh = -2.166761e-13 eV = -52.3921 Hz
Omega sheared = -2.692190e-13 Eh = -7.325822e-12 eV = -1771.38 Hz
chi/w0 = 2.07905e-02; dQIS = -2.8096 ppm; d1 = 21.6527 ppm; d2 = 17.1904 ppm
k||z: S4/Vzz^2=0.52143, w4=-4.086, w1Q=1976.1, w3Q=7704.8, exact sheared=-1771.4 Hz
k||x: S4/Vzz^2=0.11964, w4=-0.938, w1Q=2429.5, w3Q=8422.7, exact sheared=-1771.4 Hz
echo t2/t1 = 1.58331 (|R| = 1.58333), t2 = 3.1667 ms = 1.30914e+14 au
|S| at echo = 1.000000; max |S| of other pathway on this coarse grid (not converged) = 0.423
spread over the sampled directions only (full powder is wider): 1Q 856.4 Hz, 3Q 1355.9 Hz, sheared 0.0078 Hz
recovered from exact powder: delta = 20.000 ppm, P_Q = 3.2281 MHz
ALL CHECKS PASSED
```
